## Definitions and conventions

Atomic units are used with $\hbar=e=k_B=1$, so temperature $T$ is an energy. Electrons occupy localized sites at positions $\mathbf R_i$ with energies $\varepsilon_i$ measured from the Fermi level. Each site holds at most one electron, and spin is ignored. For a hop $i\to j$,

$$\Delta=\varepsilon_j-\varepsilon_i,\qquad r=|\mathbf R_j-\mathbf R_i|,\qquad R=r/a, \tag{1}$$

where $a$ is the localization radius. The orbitals are hydrogenic, $\phi(\mathbf r)=e^{-r/a}/\sqrt{\pi a^3}$, in a medium of permittivity $\kappa$. The Coulomb energy unit is then $1/(\kappa a)$.

The site positions are random and independent. The density of states per unit volume has the constant value $g_0$ near the Fermi level. The aim is the low-temperature conductivity in $d\ge2$ dimensions,

$$\sigma=\sigma_0\exp\!\left[-\left(\frac{T_0}{T}\right)^{1/(d+1)}\right],\qquad T_0=\frac{\beta_d}{g_0a^d}, \tag{2}$$

where $\beta_d$ is a number and $\sigma_0$ varies algebraically with $T$. This is a statement about the leading exponential.

## Transfer between two sites

Let $E_1$ be the energy of an isolated site, $S$ the overlap of the two orbitals, and $C$ and $X$ the integrals of the other centre's attraction over $\phi_i^2$ and $\phi_i\phi_j$, in units of $1/(\kappa a)$. Then $H_{ii}=E_1-C/(\kappa a)$ and $H_{ij}=E_1S-X/(\kappa a)$. Orthogonalizing the orbitals, with $S^2\ll1$, gives the off-diagonal element

$$H_{ij}-SH_{ii}=-J,\qquad J=\frac{X-SC}{\kappa a}. \tag{3}$$

A disorder potential that is linear across the pair shifts the site energies without changing $J$, because its off-diagonal element is $S$ times its mean on the two sites.

For $S$ and $X$ use $\xi=(r_i+r_j)/r$ and $\eta=(r_i-r_j)/r$, with $r_i,r_j$ the distances to the two centres. With lengths in units of $a$, the volume element is $(R/2)^3(\xi^2-\eta^2)\,d\xi\,d\eta\,d\varphi$, and $\phi_i\phi_j=e^{-R\xi}/\pi$. Hence

$$\begin{aligned}
S&=\frac{R^3}{4}\int_1^\infty\!d\xi\,e^{-R\xi}\left(2\xi^2-\tfrac23\right)=\left(1+R+\tfrac{R^2}{3}\right)e^{-R},\\
X&=\frac{R^2}{2}\int_1^\infty\!d\xi\,e^{-R\xi}\,2\xi=(1+R)e^{-R}.
\end{aligned}\tag{4}$$

For $C$, the charge inside radius $R$ acts from its centre, and each outer shell contributes its own constant potential:

$$C=\frac1R\int_0^R4x^2e^{-2x}dx+\int_R^\infty4xe^{-2x}dx=\frac1R-e^{-2R}\left(1+\frac1R\right). \tag{5}$$

At large $R$ the leading terms are $X\to Re^{-R}$ and $SC\to(R/3)e^{-R}$, so

$$J\simeq\frac{2R}{3\kappa a}\,e^{-r/a}. \tag{6}$$

The coefficient belongs to this two-orbital model. The later argument needs the exponential.

## The one-phonon rate

For longitudinal acoustic phonons, $\omega_q=sq$, in a medium of mass density $\rho$ and volume $V$, the displacement amplitude of a mode is $(2\rho V\omega_q)^{-1/2}$. The deformation potential $D\,\nabla\!\cdot\mathbf u$ adds a factor $Dq$. The coupling is therefore $\sum_{\mathbf q}M_q(b_{\mathbf q}+b^\dagger_{-\mathbf q})e^{i\mathbf q\cdot\mathbf r}$ with

$$|M_q|^2=\frac{D^2q^2}{2\rho V\omega_q}=\frac{D^2q}{2\rho sV}. \tag{7}$$

Its diagonal element on site $i$ is $F(q)e^{i\mathbf q\cdot\mathbf R_i}$. With $k=qa$,

$$F=\int_0^\infty4x^2e^{-2x}\frac{\sin kx}{kx}dx=\frac4k\,\mathrm{Im}\frac1{(2-ik)^2}=\left[1+\left(\frac{qa}{2}\right)^2\right]^{-2}. \tag{8}$$

Assume $J\ll|\Delta|$. First-order perturbation theory with the off-diagonal element $-J$ gives the electronic eigenstates

$$|\tilde i\rangle=|i\rangle+\frac J\Delta|j\rangle,\qquad |\tilde j\rangle=|j\rangle-\frac J\Delta|i\rangle. \tag{9}$$

The phonon connects them through the difference of its values at the two sites:

$$\langle\tilde j|e^{i\mathbf q\cdot\mathbf r}|\tilde i\rangle=\frac J\Delta F(q)\left(e^{i\mathbf q\cdot\mathbf R_j}-e^{i\mathbf q\cdot\mathbf R_i}\right)+B. \tag{10}$$

Here $B$ is the direct element between the orthogonalized orbitals. With the origin at the midpoint, inversion exchanges the two real orbitals, so $B$ is real. The first term is $\pm2i(J/\Delta)F\sin(\mathbf q\cdot\mathbf r/2)$, which is imaginary. The two add in quadrature, and $|B|^2$ is dropped. Since $B$ is of order $S$, its relative amplitude is of order $S|\Delta|/J$. This grows only algebraically with $r$ and does not alter the exponent.

A phonon of energy $|\Delta|$ is absorbed in an upward hop and emitted in a downward hop. The thermal averages of the squared boson elements are $n$ and $n+1$, with $n=1/(e^{|\Delta|/T}-1)$. Call the appropriate one $N$. The golden rule gives

$$\Gamma_{ij}=2\pi\frac{J^2}{\Delta^2}N\sum_{\mathbf q}|M_q|^2F^2\left|1-e^{i\mathbf q\cdot\mathbf r}\right|^2\delta(sq-|\Delta|). \tag{11}$$

The angular mean of $|1-e^{i\mathbf q\cdot\mathbf r}|^2=2-2\cos(\mathbf q\cdot\mathbf r)$ is $2[1-\sin(qr)/(qr)]$. With $\sum_{\mathbf q}\to V\int q^2dq/(2\pi^2)$, and a factor $1/s$ from the delta function,

$$\begin{aligned}
\Gamma_{ij}&=2\pi\frac{J^2}{\Delta^2}N\,\frac{q^2}{2\pi^2s}\,\frac{D^2q}{2\rho s}\,F^2\,2\left[1-\frac{\sin qr}{qr}\right]\\
&=\frac{D^2J^2q^3}{\pi\rho s^2\Delta^2}F^2\left[1-\frac{\sin qr}{qr}\right]N,\qquad q=\frac{|\Delta|}{s}.
\end{aligned}\tag{12}$$

Now $q^3/\Delta^2=|\Delta|/s^3$. For $\Delta>0$, $|\Delta|N=\Delta/(e^{\Delta/T}-1)$. For $\Delta<0$, $|\Delta|(n+1)=|\Delta|/(1-e^{-|\Delta|/T})$, which is the same function of signed $\Delta$. Both directions are therefore contained in

$$\Gamma_{ij}=\frac{D^2J^2F^2}{\pi\rho s^5}\left[1-\frac{\sin qr}{qr}\right]\frac{\Delta}{e^{\Delta/T}-1}. \tag{13}$$

Reversing the hop changes only the sign of $\Delta$ in the last factor, so

$$\frac{\Gamma_{ij}}{\Gamma_{ji}}=\frac{1-e^{-\Delta/T}}{e^{\Delta/T}-1}=e^{-\Delta/T}. \tag{14}$$

For $|\Delta|\gg T$, (13) becomes the Miller–Abrahams rate: an algebraic prefactor times $e^{-2r/a}$, multiplied by $e^{-\Delta/T}$ upward and by 1 downward.

The derivation also requires $|\Delta|$ to lie within the acoustic band and the lattice to shift little when the electron moves. A measure of that shift is

$$w=\sum_{\mathbf q}\frac{|M_q|^2F^2|1-e^{i\mathbf q\cdot\mathbf r}|^2}{\omega_q^2}\coth\frac{\omega_q}{2T}\ll1. \tag{15}$$

If $w$ is not small, multiphonon processes matter.

## From rates to resistors

Correlations between occupations are now neglected. Let $f_i$ be the mean occupation, and define a local electrochemical potential $\mu_i$ by $f_i/(1-f_i)=e^{-(\varepsilon_i-\mu_i)/T}$, where $\varepsilon_i$ includes the local electrostatic energy. The net particle current from $i$ to $j$ is

$$I_{ij}=f_i(1-f_j)\Gamma_{ij}-f_j(1-f_i)\Gamma_{ji}. \tag{16}$$

By (14), the ratio of the second term to the first is

$$e^{-(\varepsilon_j-\mu_j)/T}\,e^{(\varepsilon_i-\mu_i)/T}\,e^{(\varepsilon_j-\varepsilon_i)/T}=e^{-(\mu_i-\mu_j)/T}. \tag{17}$$

Therefore

$$I_{ij}=f_i(1-f_j)\Gamma_{ij}\left[1-e^{-(\mu_i-\mu_j)/T}\right]. \tag{18}$$

The bracket is already first order in the bias. To that order its prefactor takes its equilibrium value, and field-induced changes of the rates drop out:

$$I_{ij}=G_{ij}(\mu_i-\mu_j),\qquad G_{ij}=\frac{f_i(1-f_j)\Gamma_{ij}}{T}\bigg|_{\rm eq}. \tag{19}$$

In the steady state $\sum_jI_{ij}=0$ at every interior site. These are Kirchhoff's equations for a network of resistors $1/G_{ij}$.

To expose the exponent, take $\Delta>0$ and set $x=\varepsilon_i/T$, $y=\varepsilon_j/T$. At equilibrium $f_i=e^{-x/2}/[2\cosh(x/2)]$, $1-f_j=e^{y/2}/[2\cosh(y/2)]$ and $n=e^{-(y-x)/2}/\{2\sinh[(y-x)/2]\}$. The numerators multiply to one, so

$$f_i(1-f_j)n=\frac1{8\cosh(x/2)\cosh(y/2)\sinh[(y-x)/2]}. \tag{20}$$

Use $2\cosh(x/2)=e^{|x|/2}(1+e^{-|x|})$ and $2\sinh(u/2)=e^{u/2}(1-e^{-u})$ for $u>0$:

$$f_i(1-f_j)n=\frac{e^{-E_{ij}/T}}{(1+e^{-|\varepsilon_i|/T})(1+e^{-|\varepsilon_j|/T})(1-e^{-|\Delta|/T})},\quad E_{ij}=\frac{|\varepsilon_i|+|\varepsilon_j|+|\varepsilon_i-\varepsilon_j|}2. \tag{21}$$

Equilibrium detailed balance makes $G_{ij}=G_{ji}$, so the result also serves downward hops. Combining (6), (13), (19) and (21),

$$G_{ij}=A_{ij}e^{-\xi_{ij}},\qquad \xi_{ij}=\frac{2r}{a}+\frac{E_{ij}}T. \tag{22}$$

For typical hops with $r\gg a$ and $|\Delta|\gtrsim T$, $A_{ij}$ varies algebraically. If both energies have the same sign, $E_{ij}$ is the larger of $|\varepsilon_i|,|\varepsilon_j|$. If they have opposite signs, it is $|\varepsilon_i-\varepsilon_j|$. The cost thus includes finding an occupied initial site and an empty final one.

## The critical path

First set $A_{ij}=1$ in a finite network of $n$ nodes, including two contacts. Let $\xi_c$ be the smallest threshold at which bonds with $\xi_{ij}\le\xi_c$ connect the contacts. At unit voltage, the conductance equals the dissipated power:

$$G=\min_v\sum_{i<j}G_{ij}(v_i-v_j)^2,\qquad v_1=1,\quad v_2=0. \tag{23}$$

Setting the derivative with respect to each interior $v_i$ to zero gives Kirchhoff's equations, and the sum is convex, so they locate the minimum.

Deleting bonds removes nonnegative terms and cannot raise $G$. Keep only one connecting path with $\xi_{ij}\le\xi_c$. It has at most $n-1$ bonds in series, each with conductance at least $e^{-\xi_c}$, so $G\ge e^{-\xi_c}/(n-1)$.

For the opposite bound, collect all nodes joined to contact 1 by bonds with $\xi_{ij}<\xi_c$. This set excludes contact 2, and every bond leaving it has $\xi_{ij}\ge\xi_c$. The trial potential $v=1$ in the set and $v=0$ outside gives at most $n^2/4$ terms, each at most $e^{-\xi_c}$. Together,

$$-\ln n\le\ln G+\xi_c\le\ln(n^2/4). \tag{24}$$

For a macroscopic sample $\ln n$ is not small, and a scaling argument is needed. Raise the threshold from $\xi_c$ to $\xi_c+1$, which costs only a constant factor in bond conductance. The connected cluster then has a finite mesh size. The relative distance from threshold is of order $1/\xi_c$, and the percolation correlation length diverges as a power of that distance. A block of this size therefore contains a number of relevant sites that is algebraic in $\xi_c$. Applying (24) to such a block gives

$$\ln\sigma=-\xi_c+O(\ln\xi_c), \tag{25}$$

apart from the logarithm of the algebraic $A_{ij}$. Much better bonds act as short circuits between bottlenecks, and much worse bonds are bypassed. This step is a physical scaling argument, not a proof for the infinite medium.

## Mott's exponent

Define the largest distance and energy permitted at threshold:

$$r_{\max}=\frac{a\xi_c}2,\qquad \varepsilon_{\max}=T\xi_c. \tag{26}$$

Dividing $\xi_{ij}\le\xi_c$ by $\xi_c$ gives

$$\frac r{r_{\max}}+\frac{E_{ij}}{\varepsilon_{\max}}\le1. \tag{27}$$

Because $E_{ij}\ge\max(|\varepsilon_i|,|\varepsilon_j|)$, only sites with $|\varepsilon|\le\varepsilon_{\max}$ participate. In scaled coordinates their energies are uniform on $[-1,1]$, their positions are random, and (27) contains no material parameter. The one remaining parameter is the number of participating sites per volume $r_{\max}^d$. At threshold it must equal a pure number $n_c$:

$$2g_0\varepsilon_{\max}r_{\max}^d=2g_0T\xi_c\left(\frac{a\xi_c}2\right)^d=n_c. \tag{28}$$

Solving for $\xi_c$,

$$\xi_c^{d+1}=\frac{2^{d-1}n_c}{g_0a^dT}=\frac{T_0}T,\qquad \beta_d=2^{d-1}n_c. \tag{29}$$

Inserting this in (25) gives (2). Cooling narrows the usable energy band as $T^{d/(d+1)}$ and lengthens the hops as $T^{-1/(d+1)}$. The exponential factor has local activation energy $d\xi_c/d(1/T)=\varepsilon_{\max}/(d+1)$, which falls on cooling.

In one dimension an infinite random chain contains empty intervals longer than $r_{\max}$ at any finite density. Each breaks the path, so $n_c$ does not exist. The density of states must also be flat over $\pm\varepsilon_{\max}$. If instead $g\propto|\varepsilon|^p$, the count in (28) scales as $(T\xi_c)^{p+1}\xi_c^d$, and $\xi_c\propto T^{-(p+1)/(d+p+1)}$. An interaction-induced gap at the Fermi level therefore changes the exponent once $\varepsilon_{\max}$ is comparable to or smaller than the gap width. When $\varepsilon_{\max}$ is much larger than the gap, almost all participating sites lie where $g$ is flat, and (29) stands.

## A three-dimensional example

Take $a=10$ bohr, $\kappa=10$, $g_0=10^{-3}$ hartree$^{-1}$ bohr$^{-3}$, $D=0.05$ hartree, $\rho=800\,m_e/\text{bohr}^3$ and $s=0.002$. The reference temperature is $T=10^{-5}$ hartree, or 3.16 K. These are model parameters.

Consider sites 100 bohr apart with energies $2.0\times10^{-5}$ and $1.2\times10^{-4}$ hartree. Then $\Delta=10^{-4}$ hartree, $qa=(10^{-4}/0.002)\times10=0.5$ and $F=0.886$. Equation (3) gives $J=2.98\times10^{-6}$ hartree, so $J/\Delta=0.030$. The upward and downward rates are $1.17\times10^{-12}$ and $2.58\times10^{-8}$ atomic units. Their ratio is $4.54\times10^{-5}=e^{-10}$, as (14) requires.

The exponent is $\xi=2(100/10)+1.2\times10^{-4}/10^{-5}=32$, and the full conductance is $1.40\times10^{-8}\,e^2/\hbar$. The neglected $|B|^2$ is $7\times10^{-4}$ of the retained squared amplitude after angular averaging. The lattice measure is $w=0.13$, so multiphonon corrections of order ten per cent can be expected.

The numerical check computes the percolation threshold from random sites in periodic boxes. Between $T=5\times10^{-6}$ and $4\times10^{-5}$ hartree, $\xi_c$ falls from 42.9 to 25.7, with fitted slope $d\ln\xi_c/d\ln T=-0.248$. The two-dimensional slope is $-0.328$. Equation (29) predicts $-1/4$ and $-1/3$.

When the sites are confined to $|\varepsilon|<2\times10^{-4}$ hartree, the slope between $4\times10^{-5}$ and $1.6\times10^{-4}$ hartree is only $-0.079$. At the lower of these temperatures $T\xi_c=4\times10^{-5}\times27.5=1.1\times10^{-3}$ hartree, well outside the band, so the scaling leading to (28) does not apply.

The run at $4\times10^{-5}$ hartree, whose box is largest relative to $r_{\max}$, gives $\beta_3=17.4\pm0.2$. The error is only statistical: it leaves out the dependence on box size and on the criterion for wrapping the box, which can shift $\beta_3$ by more than this. Thus $n_c=\beta_3/4=4.34$, and since $g_0a^3=1$ hartree$^{-1}$,

$$T_0=17.4\ \text{hartree}=5.5\times10^6\ \text{K}. \tag{30}$$

This large value is an exponent scale, not a temperature at which the model holds. At the reference temperature,

$$\xi_c=\left(\frac{17.36}{10^{-5}}\right)^{1/4}=36.3,\quad r_{\max}=181\ \text{bohr},\quad \varepsilon_{\max}=3.6\times10^{-4}\ \text{hartree}. \tag{31}$$

These numbers belong to the non-interacting model. The Coulomb energy over the longest hop, $1/(\kappa r_{\max})\approx5.5\times10^{-4}$ hartree, exceeds $\varepsilon_{\max}$, so an unscreened interaction between sites could not be neglected for these parameters. Within the model, doubling $T$ lowers $\xi_c$ to 30.5, and the exponential factor in $\sigma$ rises by about 320.

Finite networks show the cost of keeping only that factor. For pure exponential bonds, $\ln G$ against $\xi_c$ has slope $-1.02$. With the full prefactors a straight-line fit to three temperatures gives $-0.90$. This figure is only indicative: it comes from six small samples, and the two intervals separately give $-0.81$ and $-1.02$. If the fitted slope $-0.90$ held in a bulk sample, a fit with fixed exponent $1/4$ and constant $\sigma_0$ would return $0.90^4T_0\approx0.66\,T_0$. A ten per cent change in the apparent slope thus lowers the fitted $T_0$ by about a third. By (2), a density of states inferred at known $a$ would be too large by $1/0.66\approx1.5$, while a localization radius inferred at known $g_0$ would be too large by only $0.66^{-1/3}\approx1.15$.

## Output of the numerical check

The program is published apart. Its output:

```
localization radius a = 10 bohr, permittivity = 10
density of states g0 = 1.0e-03 per hartree per bohr^3
deformation potential D = 0.05 hartree
mass density = 800 m_e/bohr^3, sound speed = 0.002 a.u.
reference T = 1.0e-05 hartree = 3.158 K
pair: r = 100 bohr, energies 2.0e-05, 1.2e-04 Ha
pair: gap = 1.00e-04 hartree, q a = 0.500
pair: form factor F = 0.8858
pair: overlap S = 2.0127e-03
pair: transfer J = 2.9813e-06 hartree
pair: J/gap = 0.0298
pair: upward rate = 1.1730e-12 a.u.
pair: downward rate = 2.5838e-08 a.u.
pair: up/down = 4.5400e-05
pair: exponent xi = 32.00
pair: conductance = 1.3983e-08 e^2/hbar
pair: direct-overlap share of rate = 7.22e-04
pair: phonon dressing exponent = 0.1301
test decay rate, diagonalization = 9.5975e-05 (gap = 1)
test decay rate, formula = 9.7115e-05 (gap = 1)
test network / master equation = 0.999999
3D box = 1700 bohr, half band = 1.3e-03 hartree, 16 samples
3D T = 5.0e-06 Ha: xi_c = 42.89, beta = 16.95 +- 0.27
3D T = 1.0e-05 Ha: xi_c = 36.33, beta = 17.44 +- 0.29
3D T = 2.0e-05 Ha: xi_c = 30.39, beta = 17.08 +- 0.31
3D T = 4.0e-05 Ha: xi_c = 25.66, beta = 17.36 +- 0.18
3D slope d ln xi_c / d ln T = -0.2480
2D slope d ln xi_c / d ln T = -0.3282
narrow band half width = 2.0e-04 hartree
narrow T = 4.0e-05 Ha: xi_c = 27.49
narrow T = 1.6e-04 Ha: xi_c = 24.64
narrow-band slope = -0.0790
finite networks: side = 500 bohr, 325 sites, 6 samples
net T = 5.0e-06 Ha: xi_c = 40.58, ln G pure = -40.61, full = -27.29
net T = 1.4e-05 Ha: xi_c = 32.87, ln G pure = -33.02, full = -21.07
net T = 4.0e-05 Ha: xi_c = 26.19, ln G pure = -25.86, full = -14.28
slope of ln G against xi_c, pure exponentials = -1.023
slope of ln G against xi_c, full prefactors = -0.901
adopted beta = 17.36, n_c = 4.341
T0 = 17.36 hartree = 5.483e+06 K
xi_c at reference T = 36.30
r_max at reference T = 181.5 bohr
eps_max at reference T = 3.630e-04 hartree
xi_c at twice reference T = 30.52
exponential factor gained on doubling T = 322.3
no test failed
```
